# Oxygen Pressure for Stoichiometric Alumina in Reactive Sputtering: verification in Python

```python
"""
Result under test: for O2 with a full Maxwell distribution at the film,
the oxygen partial pressure that gives an Al2O3 film is
    p = (3/4) * (J_M / a) * sqrt(2 pi m k T)
J_M : aluminium flux reaching the film
a   : fraction of incident O2 molecules incorporated at stoichiometry
m   : mass of an O2 molecule;  k : Boltzmann constant;  T : gas temperature
The program also sizes effects left out of this flux balance.
Internal units are SI; fluxes are printed per square centimetre.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k = const.k
mass_O2 = 31.998 * const.atomic_mass
mass_O = mass_O2 / 2
T = 300.0
metal_flux = 1e15 * 1e4
uptake = 0.1
site_density = 1e15 * 1e4


def impingement(pressure, mass, temperature):
    return pressure / np.sqrt(2 * np.pi * mass * k * temperature)


def needed_pressure(flux, temperature):
    return 0.75 * flux / uptake * np.sqrt(2 * np.pi * mass_O2 * k * temperature)


# Atom balance: columns Al, O2, Al2O3; rows Al atoms, O atoms.
balance = sp.Matrix([[1, 0, -2], [0, 2, -3]]).nullspace()[0]
O2_per_Al = balance[1] / balance[0]
assert O2_per_Al == sp.Rational(3, 4)

p = needed_pressure(metal_flux, T)
n = p / (k * T)
O2_flux = impingement(p, mass_O2, T)
needed_uptake = float(O2_per_Al) * metal_flux
mean_speed = np.sqrt(8 * k * T / (np.pi * mass_O2))

# Impingement from the Boltzmann weight, integrated over speed and angle.
sigma = np.sqrt(k * T / mass_O2)
norm = quad(lambda u: u**2 * np.exp(-u**2 / 2), 0, 12)[0]
first = quad(lambda u: u**3 * np.exp(-u**2 / 2), 0, 12)[0]
angular = quad(lambda c: c / 2, 0, 1)[0]
speed_quad = sigma * first / norm
flux_quad = n * speed_quad * angular
assert abs(speed_quad / mean_speed - 1) < 1e-8
assert abs(flux_quad / O2_flux - 1) < 1e-8
assert abs(uptake * flux_quad / needed_uptake - 1) < 1e-8

# Particle simulation: molecules in a slab fly freely for one time step;
# those crossing the film plane are captured at random.
rng = np.random.default_rng(7)
count = 4_000_000
time_step = 1e-6
depth = 6 * sigma * time_step
area = count / (n * depth)
height = rng.random(count) * depth
velocity = rng.normal(0.0, sigma, count)
hits = np.count_nonzero(height + velocity * time_step < 0)
captured = rng.binomial(hits, uptake)
metal_atoms = rng.poisson(metal_flux * area * time_step)
ratio_sim = 2 * captured / metal_atoms
# The counting noise is about 0.8 percent.
assert abs(ratio_sim / 1.5 - 1) < 0.03
assert round(p * 1e3) == 3


# Oxidised fraction of a surface: gain on bare metal, loss from oxide.
def steady_coverage(gain, loss):
    return gain / (gain + loss)


def integrated_coverage(gain, loss, captured_flux):
    """Return final coverage and mean O atom uptake over the late interval."""
    def rate(t, y):
        return [(gain * (1 - y[0]) - loss * y[0]) / site_density,
                2 * captured_flux * (1 - y[0]) / site_density]
    sol = solve_ivp(rate, (0, 60), [0.0, 0.0], method="LSODA",
                    t_eval=[40, 60], rtol=1e-9, atol=1e-11)
    assert sol.success
    oxygen_rate = (sol.y[1, 1] - sol.y[1, 0]) * site_density / 20
    return sol.y[0, 1], oxygen_rate


# Saturating uptake: 0.1 is now assigned to bare metal only.
def film_coverage(pressure):
    gain = 4 / 3 * uptake * impingement(pressure, mass_O2, T)
    return steady_coverage(gain, metal_flux)


film_oxidised = film_coverage(p)
p95 = p * 0.95 / 0.05
p99 = p * 0.99 / 0.01
for pressure, target_value in [(p, 0.5), (p95, 0.95), (p99, 0.99)]:
    kept = uptake * impingement(pressure, mass_O2, T)
    cover, oxygen_rate = integrated_coverage(4 / 3 * kept, metal_flux, kept)
    assert abs(cover - target_value) < 1e-5
    assert abs(cover - film_coverage(pressure)) < 1e-5
    assert abs(oxygen_rate / metal_flux - 1.5 * cover) < 1e-4

# Target oxidation, with rough typical magnetron values.
current_density = 10.0            # mA/cm2
yield_metal = 0.6                 # Al atoms per ion, metallic target
yield_oxide = 0.03                # Al atoms per ion, oxidised target
ion_flux = current_density * 10 / const.e
transfer = metal_flux / (ion_flux * yield_metal)


def target_coverage(pressure):
    gain = 4 / 3 * uptake * impingement(pressure, mass_O2, T)
    return steady_coverage(gain, ion_flux * yield_oxide)


def delivered_metal(cover):
    emitted = yield_metal * (1 - cover) + yield_oxide * cover
    return transfer * ion_flux * emitted


target_at_p = target_coverage(p)
flux_at_p = delivered_metal(target_at_p)
p_self = brentq(lambda q: q - needed_pressure(
    delivered_metal(target_coverage(q)), T), 1e-7, p)
kept = uptake * impingement(p_self, mass_O2, T)
cover_self, _ = integrated_coverage(4 / 3 * kept, ion_flux * yield_oxide, kept)
assert abs(2 * kept / delivered_metal(cover_self) - 1.5) < 1e-4
oxide_share = (yield_oxide * cover_self /
               (yield_metal * (1 - cover_self) + yield_oxide * cover_self))

# Gas temperature at fixed fluxes.
T_hot = 500.0
p_hot = needed_pressure(metal_flux, T_hot)
sigma_hot = np.sqrt(k * T_hot / mass_O2)
flux_hot = p_hot / (k * T_hot) * sigma_hot * first / norm * angular
assert abs(uptake * flux_hot / needed_uptake - 1) < 1e-8

# Depletion by diffusion through argon; rough diffusivity 0.2 cm2/s at 1 atm.
argon_pressure = 0.4
gap = 0.10
diffusivity = 0.2e-4 * const.atm / argon_pressure
p_drop = needed_uptake * gap * k * T / diffusivity
free_path = 3 * diffusivity / mean_speed
cells = 100
link = diffusivity / (gap / cells)
matrix = np.zeros((cells + 1, cells + 1))
source = np.zeros(cells + 1)
matrix[0, 0] = 1.0
source[0] = (p + p_drop) / (k * T)
for i in range(1, cells):
    matrix[i, i - 1:i + 2] = [1.0, -2.0, 1.0]
matrix[cells, cells - 1] = link
matrix[cells, cells] = -link - uptake * speed_quad * angular
density = np.linalg.solve(matrix, source)
wall_uptake = uptake * speed_quad * angular * density[-1]
assert abs(wall_uptake / needed_uptake - 1) < 1e-7

# Atomic oxygen: density ratio O/O2 of one percent, complete uptake.
atom_ratio = 0.01
atom_flux = impingement(atom_ratio * p, mass_O, T)
atom_share = atom_flux / (1.5 * metal_flux)

# Growth rate from a rough density of amorphous alumina.
film_density = 3.0                # g/cm3
formula_mass = (2 * 26.982 + 3 * 15.999) * const.atomic_mass
growth = metal_flux / 2 * formula_mass / (film_density * 1e3)

print("INPUTS")
print(f"Metal flux: {metal_flux*1e-4:.2e} cm^-2 s^-1")
print(f"O2 uptake per incident molecule: {uptake:.2f}")
print(f"Gas temperature: {T:.0f} K")
print(f"O2 molecular mass: {mass_O2:.4e} kg")
print("FLUX BALANCE")
print(f"O2 molecules needed per Al atom: {float(O2_per_Al):.2f}")
print(f"Required O2 uptake flux: {needed_uptake*1e-4:.3e} cm^-2 s^-1")
print(f"Required O2 impinging flux: {O2_flux*1e-4:.3e} cm^-2 s^-1")
print(f"Mean O2 speed: {mean_speed:.1f} m/s")
print(f"O2 number density: {n*1e-6:.3e} cm^-3")
print(f"Impinging flux per mPa: {O2_flux*1e-4/(p*1e3):.3e} cm^-2 s^-1 mPa^-1")
print(f"Required O2 pressure: {p*1e3:.3f} mPa")
print(f"Same pressure: {p/const.torr:.3e} Torr")
print(f"Simulated film O/Al at this pressure: {ratio_sim:.3f}")
print(f"Film density (rough input): {film_density:.1f} g/cm3")
print(f"Film growth rate: {growth*1e9:.3f} nm/s")
print("IF 0.1 IS THE BARE-METAL UPTAKE (metal flux held fixed)")
print(f"Oxidised fraction at required pressure: {film_oxidised:.3f}")
print(f"Film O/Al at required pressure: {1.5*film_oxidised:.3f}")
print(f"Pressure for 95 % oxidation: {p95*1e3:.1f} mPa")
print(f"Pressure for 99 % oxidation: {p99*1e3:.1f} mPa")
print("TARGET OXIDATION (rough inputs)")
print(f"Ion current density: {current_density:.0f} mA/cm2")
print(f"Al yield, metal target: {yield_metal:.2f} atoms/ion")
print(f"Al yield, oxidised target: {yield_oxide:.2f} atoms/ion")
print(f"Film flux / clean-target emitted flux: {transfer:.4f}")
print(f"Target oxidised fraction at required pressure: {target_at_p:.3f}")
print(f"Metal flux left at that pressure: {flux_at_p*1e-4:.3e} cm^-2 s^-1")
print(f"Self-consistent O2 pressure: {p_self*1e3:.3f} mPa")
print(f"Target oxidised fraction there: {cover_self:.3f}")
print(f"Share of metal leaving as oxide there: {100*oxide_share:.2f} %")
print("OTHER NEGLECTED EFFECTS (rough inputs)")
print(f"Warm gas temperature: {T_hot:.0f} K")
print(f"Required pressure in warm gas: {p_hot*1e3:.3f} mPa")
print(f"Argon pressure: {argon_pressure*1e3:.0f} mPa")
print(f"Diffusion gap: {gap*100:.0f} cm")
print(f"O2 diffusivity in argon: {diffusivity*1e4:.3e} cm2/s")
print(f"Free path estimated from diffusivity: {free_path*100:.2f} cm")
print(f"Extra O2 pressure far from film: {p_drop*1e3:.3f} mPa")
print(f"O2 pressure far from film: {(p+p_drop)*1e3:.3f} mPa")
print(f"Density ratio O/O2: {100*atom_ratio:.1f} %")
print(f"Share of needed oxygen from O atoms: {100*atom_share:.2f} %")
print("verified")
```

Running it gives:

```
INPUTS
Metal flux: 1.00e+15 cm^-2 s^-1
O2 uptake per incident molecule: 0.10
Gas temperature: 300 K
O2 molecular mass: 5.3134e-26 kg
FLUX BALANCE
O2 molecules needed per Al atom: 0.75
Required O2 uptake flux: 7.500e+14 cm^-2 s^-1
Required O2 impinging flux: 7.500e+15 cm^-2 s^-1
Mean O2 speed: 445.5 m/s
O2 number density: 6.733e+11 cm^-3
Impinging flux per mPa: 2.689e+15 cm^-2 s^-1 mPa^-1
Required O2 pressure: 2.789 mPa
Same pressure: 2.092e-05 Torr
Simulated film O/Al at this pressure: 1.505
Film density (rough input): 3.0 g/cm3
Film growth rate: 0.282 nm/s
IF 0.1 IS THE BARE-METAL UPTAKE (metal flux held fixed)
Oxidised fraction at required pressure: 0.500
Film O/Al at required pressure: 0.750
Pressure for 95 % oxidation: 53.0 mPa
Pressure for 99 % oxidation: 276.1 mPa
TARGET OXIDATION (rough inputs)
Ion current density: 10 mA/cm2
Al yield, metal target: 0.60 atoms/ion
Al yield, oxidised target: 0.03 atoms/ion
Film flux / clean-target emitted flux: 0.0267
Target oxidised fraction at required pressure: 0.348
Metal flux left at that pressure: 6.693e+14 cm^-2 s^-1
Self-consistent O2 pressure: 2.044 mPa
Target oxidised fraction there: 0.281
Share of metal leaving as oxide there: 1.92 %
OTHER NEGLECTED EFFECTS (rough inputs)
Warm gas temperature: 500 K
Required pressure in warm gas: 3.601 mPa
Argon pressure: 400 mPa
Diffusion gap: 10 cm
O2 diffusivity in argon: 5.066e+04 cm2/s
Free path estimated from diffusivity: 3.41 cm
Extra O2 pressure far from film: 0.613 mPa
O2 pressure far from film: 3.402 mPa
Density ratio O/O2: 1.0 %
Share of needed oxygen from O atoms: 7.07 %
verified
```
